# Isotropic etching of a sinusoidal surface: when the crests sharpen: test program

```python
# Result under test: a surface y = A cos(k x), with material below it, etched at
# the same normal rate everywhere, first becomes singular at its crests, after
# the normal recession d_c = 1/(A k^2). Until then it stays smooth.
# A: amplitude (nm), k: wavenumber (1/nm), d: normal recession (nm).
# The etched front is computed from its definition: all material within a
# distance d of the initial surface is gone (union of discs of radius d).
import numpy as np
from scipy import constants
from scipy.optimize import brentq

disc_angle = np.linspace(-np.pi / 2, np.pi / 2, 200001)
disc_sin, disc_cos = np.sin(disc_angle), np.cos(disc_angle)


def front(x, d, A, k):
    """Height of the etched front at x: lowest point reached by any disc."""
    return np.min(A * np.cos(k * (x + d * disc_sin)) - d * disc_cos)


def first_departure(crest_drop, low, high):
    """Recession at which the crest starts to sink faster than d (bisection)."""
    for _ in range(45):
        middle = 0.5 * (low + high)
        if crest_drop(middle) > 1e-8:      # nm, well above rounding error
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def offset_curve(s, d, A, k):
    """Points moved by d along the inward normal."""
    slope = -A * k * np.sin(k * s)
    root = np.sqrt(1 + slope**2)
    return s + d * slope / root, A * np.cos(k * s) - d / root


wavelength, A, rate = 200.0, 10.0, 200.0   # nm, nm, nm/min
k = 2 * np.pi / wavelength
d_c = 1 / (A * k**2)
print(f"wavelength = {wavelength:.0f} nm, amplitude A = {A:.0f} nm")
print(f"etch rate = {rate:.0f} nm/min")
print(f"wavenumber k = {k:.5f} 1/nm, steepness A k = {A*k:.4f}")
print(f"critical recession 1/(A k^2) = {d_c:.2f} nm")
print(f"etch time to the singular crest = {60*d_c/rate:.1f} s")

# Onset and full profile for gentle, example and steep surfaces
for amp in (3.0, A, 60.0):
    predicted = 1 / (amp * k**2)
    found = first_departure(
        lambda d: amp - d - front(0.0, d, amp, k), 1.0, 1000.0)
    assert abs(found / predicted - 1) < 3e-4
    print(f"A = {amp:.0f} nm: onset from discs {found:.2f} nm, "
          f"formula {predicted:.2f} nm")
    d = 0.98 * predicted
    xs, ys = offset_curve(np.linspace(-100, 100, 41), d, amp, k)
    assert np.all(np.diff(xs) > 0)
    gap = max(abs(front(x, d, amp, k) - y) for x, y in zip(xs, ys))
    assert gap < 1e-6

# Radii of curvature of crest and trough from second differences of the front
step = 0.1
for fraction in (0.5, 0.9):
    d = fraction * d_c
    radii = []
    for centre in (0.0, wavelength / 2):
        left, mid, right = (front(centre + j * step, d, A, k)
                            for j in (-1, 0, 1))
        radii.append(step**2 / abs(left - 2 * mid + right))
    assert abs(radii[0] / (d_c - d) - 1) < 0.01
    assert abs(radii[1] / (d_c + d) - 1) < 0.01
    print(f"d = {fraction:.1f} d_c: crest radius {radii[0]:.1f} nm, "
          f"trough radius {radii[1]:.1f} nm")

# Shape of the crest exactly at the critical recession
cubic = k**2 * (1 + 3 * A**2 * k**2) / 6
drop_factor = 0.75 * A * k**2 * cubic**(-1 / 3)
top = front(0.0, d_c, A, k)
drop_1 = top - front(0.001, d_c, A, k)
drop_2 = top - front(0.002, d_c, A, k)
exponent = np.log2(drop_2 / drop_1)
assert abs(exponent - 4 / 3) < 5e-3
assert abs(drop_1 / (drop_factor * 0.001**(4 / 3)) - 1) < 0.01
print(f"crest exponent at d_c = {exponent:.4f} (4/3 = {4/3:.4f})")
print(f"crest drop factor = {drop_factor:.4f} nm^(-1/3)")


# Ridge after the critical recession
def meeting_point(d):
    """Starting distance s of the two surface points that meet on the ridge."""
    return brentq(lambda s: offset_curve(s, d, A, k)[0], 1.0, wavelength / 2)


def ridge_slope(d):
    """Side slope of the ridge, measured on the disc-built front."""
    return (front(0.001, d, A, k) - front(0.002, d, A, k)) / 0.001


for fraction in (0.0, 0.5, 1.0, 1.2, 1.5, 2.0):
    d = fraction * d_c
    height = front(0.0, d, A, k) - front(wavelength / 2, d, A, k)
    if fraction <= 1:
        assert abs(height - 2 * A) < 1e-6
        note = "no corner"
    else:
        s = meeting_point(d)
        slope = A * k * np.sin(k * s)
        assert abs(ridge_slope(d) - slope) < 1e-3
        assert abs(height - (offset_curve(s, d, A, k)[1] + A + d)) < 1e-6
        note = f"s* = {s:.1f} nm, ridge side slope {slope:.4f}"
    print(f"d = {d:6.1f} nm ({fraction:.1f} d_c): "
          f"peak-to-valley {height:.2f} nm, {note}")

d_sharp = np.pi * np.sqrt(1 + A**2 * k**2) / (2 * A * k**2)
slopes = [ridge_slope(f * d_sharp) for f in (0.9, 1.0, 1.1)]
assert slopes[1] > slopes[0] and slopes[1] > slopes[2]
assert abs(slopes[1] - A * k) < 1e-3
angle = 180 - 2 * np.degrees(np.arctan(slopes[1]))
print(f"sharpest ridge at d = {d_sharp:.1f} nm, "
      f"angle inside the material {angle:.1f} degrees")


# Neglected effect: normal rate proportional to 1 + a sin^2(inclination).
# The front then follows from a minimum over the Legendre transform of
# H(p) = (1 + a p^2/(1+p^2)) sqrt(1+p^2), with p the surface slope.
def onset_with_orientation(a):
    p = np.tan(np.linspace(-1.2, 1.2, 200001))
    p[100000] = 0.0
    root = np.sqrt(1 + p**2)
    H = root + a * p**2 / root
    H_prime = p / root + a * (2 * p / root - p**3 / root**3)
    legendre = p * H_prime - H
    return first_departure(
        lambda d: A - d - np.min(A * np.cos(k * d * H_prime) + d * legendre),
        1.0, 300.0)


reaction_probability = 0.05    # assumed, as in SF6 plasma; the rate law for
                               # F atoms on Si at 300 K implies about 0.002
orientation = 0.05             # assumed relative rate variation
print(f"assumed orientation coefficient a = {orientation:.2f}")
print(f"assumed reaction probability = {reaction_probability:.2f}")
for label, a in (("orientation dependence", orientation),
                 ("radical shadowing", -reaction_probability / 4)):
    shifted = onset_with_orientation(a)
    assert abs(shifted * (1 + 2 * a) / d_c - 1) < 3e-4
    print(f"{label}: a = {a:.4f}, onset {shifted:.1f} nm, "
          f"change {100*(shifted/d_c-1):+.1f} %")

# Direct-flux loss near a crest from an explicit search for the horizon
x0 = 0.02 * wavelength
inclination = np.arctan(-A * k * np.sin(k * x0))
distance = np.linspace(0.01, 3 * wavelength, 200001)
view = 0.0
for side in (1, -1):
    rise = A * np.cos(k * (x0 + side * distance)) - A * np.cos(k * x0)
    own = side * inclination
    horizon = max(np.max(np.arctan(rise / distance)), own)
    view += 0.5 * np.cos(horizon - own)
assert abs((1 - view) / (inclination**2 / 4) - 1) < 0.05
print(f"{x0:.0f} nm from crest: direct flux lost {1-view:.3e}, "
      f"theta^2/4 = {inclination**2/4:.3e}")

# Sizes of atomic and gas-transport effects
lattice = 0.543                # nm, silicon, 8 atoms per cubic cell
atoms_removed = 8 / lattice**3 * (wavelength / 4)**2 * d_c
print(f"silicon lattice constant = {lattice:.3f} nm, "
      f"{100*lattice/d_c:.2f} % of d_c")
print(f"counting noise of height over a {wavelength/4:.0f} nm square = "
      f"{d_c/np.sqrt(atoms_removed):.3f} nm")
pressure_mtorr, temperature, diameter = 100.0, 300.0, 0.45e-9
gas_density = (pressure_mtorr * 1e-3 * constants.torr
               / (constants.k * temperature))
free_path = 1 / (np.sqrt(2) * np.pi * diameter**2 * gas_density)
assert free_path * 1e9 > 100 * wavelength
print(f"gas: {pressure_mtorr:.0f} mTorr, {temperature:.0f} K, "
      f"molecular diameter {diameter*1e9:.2f} nm (rough)")
print(f"gas mean free path = {free_path*1e9:.2e} nm, "
      f"{free_path*1e9/wavelength:.0f} wavelengths")
print("all assertions hold")
```

Running it gives:

```
wavelength = 200 nm, amplitude A = 10 nm
etch rate = 200 nm/min
wavenumber k = 0.03142 1/nm, steepness A k = 0.3142
critical recession 1/(A k^2) = 101.32 nm
etch time to the singular crest = 30.4 s
A = 3 nm: onset from discs 337.75 nm, formula 337.74 nm
A = 10 nm: onset from discs 101.32 nm, formula 101.32 nm
A = 60 nm: onset from discs 16.89 nm, formula 16.89 nm
d = 0.5 d_c: crest radius 50.7 nm, trough radius 152.0 nm
d = 0.9 d_c: crest radius 10.1 nm, trough radius 192.5 nm
crest exponent at d_c = 1.3332 (4/3 = 1.3333)
crest drop factor = 0.1239 nm^(-1/3)
d =    0.0 nm (0.0 d_c): peak-to-valley 20.00 nm, no corner
d =   50.7 nm (0.5 d_c): peak-to-valley 20.00 nm, no corner
d =  101.3 nm (1.0 d_c): peak-to-valley 20.00 nm, no corner
d =  121.6 nm (1.2 d_c): peak-to-valley 19.64 nm, s* = 29.9 nm, ridge side slope 0.2533
d =  152.0 nm (1.5 d_c): peak-to-valley 18.38 nm, s* = 45.1 nm, ridge side slope 0.3104
d =  202.6 nm (2.0 d_c): peak-to-valley 15.99 nm, s* = 58.7 nm, ridge side slope 0.3025
sharpest ridge at d = 166.8 nm, angle inside the material 145.1 degrees
assumed orientation coefficient a = 0.05
assumed reaction probability = 0.05
orientation dependence: a = 0.0500, onset 92.1 nm, change -9.1 %
radical shadowing: a = -0.0125, onset 103.9 nm, change +2.6 %
4 nm from crest: direct flux lost 3.951e-04, theta^2/4 = 3.872e-04
silicon lattice constant = 0.543 nm, 0.54 % of d_c
counting noise of height over a 50 nm square = 0.028 nm
gas: 100 mTorr, 300 K, molecular diameter 0.45 nm (rough)
gas mean free path = 3.45e+05 nm, 1727 wavelengths
all assertions hold
```
